# Tip Hitting Probability and the Fractal Dimension of Growing Islands, part 1

(Sections cited here and not found follow in the second part.)

## I. From the hitting probability to the dimension

### The physical situation

Atoms are deposited slowly on a flat, cold terrace. Each one wanders over the surface until it meets an island, and there it stays. If an atom that has stuck can no longer move, the island becomes ramified: an arm that happens to protrude intercepts wandering atoms before they can enter the gaps behind it, and so it protrudes further. As the island grows, however, its most exposed tip receives a smaller share of the atoms, because more of the island competes for them. How fast this share falls determines how the radius grows with the number of atoms. The question is how to turn the decay of the tip's hitting probability into the fractal dimension of the island, and under what conditions this may be done.

### The growth rule

The model is a square lattice of spacing $a$. An island of $N$ occupied sites contains a seed at the origin, and $R$ is the largest distance of an occupied site from the seed. A walker is released very far away and steps to each of its four neighbours with probability $1/4$. When it attempts to step onto an occupied site, it stays where it is, and its site joins the island. Then the next walker is released. Walkers do not meet each other, none lands inside the island, and atoms of the island do not move.

Every released walker ends on the island. In the continuum description, the probability $u$ of reaching a circle of radius $\rho$ before a circle of radius $L$, from a distance $r_0$ between them, obeys Laplace's equation with $u=1$ at $\rho$ and $u=0$ at $L$. The radial solutions are a constant and $\ln r_0$, so that

$$
u=\frac{\ln(L/r_0)}{\ln(L/\rho)}\longrightarrow 1\qquad (L\to\infty). \tag{1}
$$

Thus $N$ counts arrivals as well as occupied sites. This double role of $N$ is used below.

The fractal dimension $D$ is defined through the growth of the radius,

$$
D=\lim_{N\to\infty}\frac{\ln N}{\ln (R/a)} , \tag{2}
$$

so a constant factor in the relation between $N$ and $R$ does not affect $D$.

### Hitting probabilities from a potential

For a given island, let $\phi(\mathbf x)$ be the mean number of visits that a walker pays to the empty site $\mathbf x$ before it sticks, and set $\phi=0$ on occupied sites. A visit to $\mathbf x$ must come from a neighbouring empty site, which the walker leaves towards $\mathbf x$ with probability $1/4$. Away from the distant release point, therefore,

$$
\phi(\mathbf x)=\frac14\sum_{\mathbf x'\sim\mathbf x}\phi(\mathbf x')\qquad(\mathbf x\ \text{empty}), \tag{3}
$$

where $\mathbf x'\sim\mathbf x$ denotes nearest neighbours. This is the lattice form of Laplace's equation. The island is a conductor at zero potential, which is why this is called Laplacian growth.

Consider now the bond from an empty site $\mathbf x$ to an occupied neighbour $\mathbf y$. Each visit to $\mathbf x$ is followed by an attempt along this bond with probability $1/4$. Such an attempt ends the walk, so it happens at most once, and its mean number equals its probability:

$$
P(\mathbf x\to\mathbf y)=\tfrac14\,\phi(\mathbf x). \tag{4}
$$

The probability that the occupied site $\mathbf y$ is struck is the sum over its bonds,

$$
h(\mathbf y)=\frac14\sum_{\mathbf x\sim\mathbf y}\phi(\mathbf x),\qquad \sum_{\mathbf y}h(\mathbf y)=1 . \tag{5}
$$

Occupied neighbours contribute zero to the first sum. The second follows because each walker sticks once. The largest of the $h(\mathbf y)$ is called $p_{\max}$, and the site that has it is the most exposed tip. The hypothesis under study is

$$
p_{\max}\sim\left(\frac aR\right)^{b}. \tag{6}
$$

### What one arrival does to the radius

An arrival changes $R$ if it sticks at a site $\mathbf x$ with $|\mathbf x|>R$. By (4), the mean advance for a given island is

$$
\langle\Delta R\rangle=\frac14\sum_{\substack{\mathbf x\to\mathbf y\\ |\mathbf x|>R}}\phi(\mathbf x)\,\bigl(|\mathbf x|-R\bigr)\equiv a\,q . \tag{7}
$$

The number $q$ is the mean advance in units of the lattice spacing. Since $\mathbf x$ is a neighbour of a site no farther out than $R$, each gain $|\mathbf x|-R$ lies between zero and $a$. Hence $0<q\le1$.

The growth of the radius is governed by $q$, whereas the hypothesis concerns $p_{\max}$. They are connected by

$$
q=g\,p_{\max}, \tag{8}
$$

which defines $g$. If $g$ remains between two positive constants as the island grows, $q$ inherits the exponent $b$. This is a real condition. The site with the largest hitting probability need not be the outermost one; a well exposed tip at half the radius could receive many atoms without moving $R$. The statement that the tip exponent gives the dimension therefore presupposes that the leading tip and the most exposed tip share one scaling law.

If instead $g\sim(R/a)^{\mu}$, then $q\sim(a/R)^{b-\mu}$, and $b-\mu$ replaces $b$ in the growth laws derived below. All this requires that atoms stay where they stick. A compact disc that is made to grow evenly, by moving atoms after they arrive, shows why. An outer ring filled to a given fraction offers a number of outward bonds proportional to $R/a$, each struck with a probability proportional to $a/R$, so at that filling the $q$ of (7) does not fall as the disc grows, and $g$ grows as $R/a$. Yet the radius rises by one step only after a number of arrivals proportional to $R/a$, because the atoms that would have advanced it are moved back into the ring. For such a disc $q$ does not describe the growth.

### The mean growth law

Take first the simplest form, $q=A(a/R)^b$ with a constant $A$, and treat the growth as smooth. Then (7) becomes

$$
\frac{dR}{dN}=aA\left(\frac aR\right)^{b}. \tag{9}
$$

Multiplication by $R^b\,dN$ gives $R^b\,dR=A\,a^{1+b}\,dN$. Integrating both sides, and dropping the constant set by the initial island, which is negligible at large $N$, one finds

$$
\frac{R^{1+b}}{1+b}=A\,a^{1+b}N
\quad\Longrightarrow\quad
N=\frac{1}{(1+b)A}\left(\frac Ra\right)^{1+b}. \tag{10}
$$

By the definition (2),

$$
D=1+b . \tag{11}
$$

The one in this formula comes from the length of the arm: a tip must make $R/a$ steps. The exponent $b$ comes from the price of each step, since about $(R/a)^b/A$ arrivals are needed for it. The atoms that do not advance the tip are not lost; they form the rest of the island.

The limits are instructive. If the tip kept a fixed share of the arrivals, $b$ would be zero and the mass would be proportional to the length, $D=1$. Since $q\le 1$, a negative $b$ is impossible at large $R$. In the plane, an island of radius $R$ can contain at most a number of sites proportional to $(R/a)^2$, so $D\le2$ and the conditions behind (11) can be met only with $b\le1$. The value $b=1$ belongs to compact growth.

### Randomness and varying prefactors

Equation (9) replaced a random process by its mean, and a real island has no constant $A$. Neither simplification affects the exponent, as the following argument shows. Let $r=R/a$, start from an island with $r\ge1$, and suppose that for all islands met during growth

$$
c_1r^{-b}\le q\le c_2r^{-b},\qquad 0<c_1\le c_2,\quad b\ge0 . \tag{12}
$$

The quantity to follow is $X=r^{1+b}$, because (10) suggests that it grows linearly with $N$. If an arrival changes $r$ by $\delta$, with $0\le\delta\le1$, then

$$
\Delta X=(1+b)\int_r^{r+\delta}u^b\,du . \tag{13}
$$

In the integral, $u^b$ lies between $r^b$ and $(r+1)^b\le(2r)^b$. Therefore

$$
(1+b)\,r^b\delta\le\Delta X\le2^b(1+b)\,r^b\delta . \tag{14}
$$

The mean of $\delta$ for the given island is $q$. With (12), the mean of $\Delta X$ for the given island thus satisfies

$$
(1+b)c_1\le\langle\Delta X\rangle\le2^b(1+b)c_2 . \tag{15}
$$

The sum of these means over $N$ arrivals lies between two positive multiples of $N$.

What remains is the noise $Z$, the sum of the deviations $\Delta X-\langle\Delta X\rangle$. Each deviation has zero mean whatever happened before, so the products of different deviations average to zero, and the variance of $Z$ is the sum of the individual variances. Each of these is at most the mean of $(\Delta X)^2$. From (14), and with $\delta^2\le\delta$,

$$
\langle(\Delta X)^2\rangle\le4^b(1+b)^2r^{2b}q\le4^b(1+b)^2c_2\,r^b . \tag{16}
$$

Now $r^b=X^{b/(1+b)}$ is a concave function of $X$, so its average does not exceed the same function of the average of $X$, which is at most of order $N$. Summing (16) over the arrivals gives

$$
\overline{Z^2}\le C\,N\,N^{b/(1+b)},\qquad
\frac{\sqrt{\overline{Z^2}}}{N}\le\sqrt C\,N^{-1/[2(1+b)]}, \tag{17}
$$

where the bar is the average over growth histories and $C$ does not depend on $N$. The noise becomes negligible beside the systematic growth. With a probability that tends to one, $r^{1+b}$ lies between two positive multiples of $N$, and (11) follows.

The bounds (12) ask more than is needed. By (14), the systematic growth depends on the sum of $r^bq$ over the arrivals. It is enough that this sum lies between two positive multiples of $N$. The noise estimate survives because $r$ never decreases, so that the sum of $r^{2b}q$ is at most the final $r^b$ times the sum of $r^bq$. Thus $q$ may rise and fall from one arrival to the next, as long as the sum keeps to these bounds.

### The size of the fluctuations

A simple chain makes the noise explicit. Let the radius be an integer $k$ in units of $a$, and let each arrival raise it by one with probability $p_k=Ak^{-b}$. The waiting time $\tau$ at radius $k$ exceeds $t$ arrivals with probability $(1-p_k)^t$. Hence

$$
\langle\tau\rangle=\sum_{t\ge0}(1-p_k)^t=\frac1{p_k},\qquad
\Bigl\langle\frac{\tau(\tau+1)}2\Bigr\rangle=\sum_{t\ge0}(t+1)(1-p_k)^t=\frac1{p_k^2}. \tag{18}
$$

The second relation uses $1+2+\dots+\tau=\tau(\tau+1)/2$. It gives $\langle\tau^2\rangle=2/p_k^2-1/p_k$, and subtracting $1/p_k^2$ gives the variance $1/p_k^2-1/p_k$. The waits at different radii are independent. Replacing sums by integrals at large $K$, one obtains for the number of arrivals $N_K$ needed to reach $K$

$$
\langle N_K\rangle\simeq\frac{K^{1+b}}{(1+b)A},\qquad
\operatorname{var}N_K\simeq\frac{K^{1+2b}}{(1+2b)A^2}-\frac{K^{1+b}}{(1+b)A}. \tag{19}
$$

For $b>0$ the second term of the variance may be dropped to leading order. (For $b=0$ both terms are proportional to $K$, and the spreads below are to be multiplied by $\sqrt{1-A}$.) The relative spread of $N_K$ is then $(1+b)K^{-1/2}/\sqrt{1+2b}$. Since $N\propto K^{1+b}$, a small relative change of $N$ corresponds to a relative change of radius smaller by the factor $1+b$. At a fixed number of arrivals, therefore,

$$
\frac{\delta R}{R}\simeq\frac{1}{\sqrt{1+2b}}\left(\frac aR\right)^{1/2}. \tag{20}
$$

The probability distribution of the radius can also be propagated numerically, arrival by arrival, from $k=1$. With $A=0.5$ and a final mean radius close to 200 steps, the mean radii at one quarter of the arrivals and at the end give $D=1.505$, $1.672$ and $2.005$ for $b=1/2$, $2/3$ and $1$. The relative spreads are 0.0487, 0.0457 and 0.0407, while (20) gives 0.0500, 0.0463 and 0.0408. The small deficit comes from the term dropped in (19). Relative to the leading term of the variance it is $A(1+2b)K^{-b}/(1+b)$, which for $b=1/2$ and $K=200$ is 0.047. The spread is then lowered by half of this, or 2.4 per cent, from 0.0500 to 0.0488.

## II. The exponent of real shapes and a silver island

### Symbols and results carried over

An island of $N$ sites on a square lattice of spacing $a$ has radius $R$. Walkers from far away strike the occupied site $\mathbf y$ with probability $h(\mathbf y)$, whose largest value is $p_{\max}\sim(a/R)^b$. The potential $\phi$ vanishes on the island and obeys Laplace's equation outside it; a bond into the island carries the probability $\phi/4$. The mean advance of the radius per arrival is $aq$, with $q=g\,p_{\max}$. If $g$ stays between positive constants, $D=1+b$, and for $q=A(a/R)^b$ the mean law is $N=(R/a)^{1+b}/[(1+b)A]$. It remains to find $b$.

We have shown that the tip exponent $b$ gives the dimension $D=1+b$, provided that atoms stay where they stick and $g$ remains between positive constants. What remains is to find $b$ for actual island shapes, to test the relation on grown islands, and to apply it to a silver island.
